**Uphill heat flow in a viscous phonon fluid**

The program studies the steady Guyer-Krumhansl equation, q − ℓ²∇²q = −κ∇T with div q = 0, where q is the heat flux, T the temperature deviation from T₀, κ the conductivity and ℓ the viscous length. The local entropy production is (q² + 2ℓ² e:e)/(κT₀²), with e the symmetric gradient of q; it is nonnegative even where q·∇T > 0. The program asserts that ℓ agrees with the full angular kinetic response at small wavenumber, and that the closed-form strip solution agrees with matrix-exponential integration of the original equations. It also asserts the local entropy balance at an uphill point and the equality of three routes to the total production. For a model SrTiO₃ strip at 4 K with assumed mean free paths, the resistive one probably much longer than in real crystals, the output shows a vortex carrying 1.4% of the through current. Along half of one closed streamline heat climbs and descends about 0.5 mK, with a third of the length uphill. In this equation the reversed flux halfway between contacts vanishes when the resistive mean free path falls from 200 to about 53 micrometres, all else fixed. A further assertion finds that the equation also gives uphill flow at the walls at a smaller ℓ, where no reversed flux appears on the grid. That ℓ is only about one mean free path, so the equation is unreliable in this wall layer; kinetic theory with diffuse walls leaves almost none of the effect.

## Numerical verification

```python
"""
Viscous phonon heat flow in a strip: uphill heat flux with nonnegative entropy.

Result under test.  With div q = 0 and q - ell^2 Lap q = -kappa grad T,
  * a heat vortex can contain stretches where q . grad T > 0 (uphill flow),
  * the entropy production (q^2 + 2 ell^2 e:e)/(kappa T0^2) is nonnegative,
    and its volume integral equals that of -q . grad T / T0^2.
Symbols: q heat flux, T temperature deviation from T0, kappa conductivity,
ell viscous length, e symmetric gradient of q, free_N and free_R normal and
resistive mean free paths.  The strip is |y| < h, with wall flux
q_y = q_peak cos^24(pi x / L) on both walls and no tangential wall flux.
Scaled units inside the solver: length h, flux q_peak, kappa*T in q_peak*h.
"""
import numpy as np
from math import comb
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, simpson
from scipy.linalg import expm
from scipy.optimize import brentq

# ---------------- inputs (eV, nm, s, K) ----------------
T0 = 4.0                 # K
speed = 5.0e12           # nm/s, rough average sound speed
free_N = 1.0e3           # nm, assumed
free_R = 2.0e5           # nm, assumed
half = 8.0e3             # nm, half thickness h
period = 6.0             # contact period in units of h
q_peak = 1.0e5           # eV/(s nm^2)
power = 12               # wall profile cos^(2*power)
soft_gap = 1.0e-3        # eV, rough soft optical phonon energy

eV = const.e
kB = const.k / eV
hbar = const.hbar / eV

# ---------------- material coefficients ----------------
heat_cap = 2 * np.pi**2 / 5 * kB * (kB * T0 / (hbar * speed))**3


def branch_capacity(gap):
    """Heat capacity of one branch E^2 = gap^2 + (hbar c k)^2, by quadrature."""
    g = gap / (kB * T0)

    def integrand(z):
        energy = np.sqrt(g * g + z * z)
        return z * z * (energy / (2 * np.sinh(energy / 2)))**2
    value = quad(integrand, 1e-9, 60, limit=200)[0]
    return kB * (kB * T0 / (hbar * speed))**3 * value / (2 * np.pi**2)


assert abs(3 * branch_capacity(0.0) / heat_cap - 1) < 1e-6
kappa = heat_cap * speed * free_R / 3
free_tot = 1 / (1 / free_N + 1 / free_R)
ell_nm = np.sqrt(free_tot * free_R / 5)
ell = ell_nm / half


def kinetic_resistance(k_nm):
    """Transverse resistance from the full angular kinetic response, 1 at k=0."""
    a = k_nm * free_tot
    ang = quad(lambda u: 0.5 * (1 - u * u) / (1 + (a * u)**2), 0, 1,
               epsabs=1e-14, epsrel=1e-13)[0]
    return free_R / 3 * (1 / (ang * free_tot) - 3 / free_N)


k_small = 0.02 / free_tot
assert abs((kinetic_resistance(k_small) - 1) / (ell_nm * k_small)**2 - 1) < 2e-3

# angular average that fixes the viscous entropy production
rng = np.random.default_rng(3)
G = rng.normal(size=(3, 3))
G -= np.eye(3) * np.trace(G) / 3
u_nodes, u_weights = np.polynomial.legendre.leggauss(12)
phi = np.arange(24) * 2 * np.pi / 24
U, P = np.meshgrid(u_nodes, phi, indexing="ij")
S = np.stack([np.sqrt(1 - U**2) * np.cos(P), np.sqrt(1 - U**2) * np.sin(P), U])
contraction = np.einsum("iab,ij,jab->ab", S, G, S)
average = np.sum(u_weights[:, None] * contraction**2) / (2 * 24)
sym = (G + G.T) / 2
assert abs(average - 2 * np.sum(sym**2) / 15) < 1e-12

# ---------------- closed-form flow ----------------
order = np.arange(1, power + 1)
wave = 2 * np.pi * order / period
g_mean = comb(2 * power, power) / 4**power
g_n = np.array([2 * comb(2 * power, power - n) / 4**power for n in order])


def modes(length, slip=0.0, r_x=1.0):
    """Coefficients A, B and decay rates of f = A cosh(l1 y) + B cosh(l2 y)."""
    root = np.sqrt(r_x**2 + 4 * length**2 * (r_x - 1) * wave**2)
    l1 = np.sqrt(wave**2 + (r_x - root) / (2 * length**2))
    l2 = np.sqrt(wave**2 + (r_x + root) / (2 * length**2))
    s1 = l1 * np.sinh(l1) + slip * l1**2 * np.cosh(l1)
    s2 = l2 * np.sinh(l2) + slip * l2**2 * np.cosh(l2)
    det = np.cosh(l1) * s2 - np.cosh(l2) * s1
    return s2 / det, -s1 / det, l1, l2


def midplane_flux(x, length, slip=0.0, r_x=1.0):
    A, B, _, _ = modes(length, slip, r_x)
    return g_mean + np.sum(g_n * (A + B) * np.cos(wave * x))


def fields(x, y, length=ell):
    """Flux, gradient of kappa*T, kappa*T and flux gradients at points (x, y)."""
    A, B, l1, l2 = modes(length)
    x, y = np.broadcast_arrays(np.asarray(x, float), np.asarray(y, float))
    X, Y = x[..., None], y[..., None]
    c, s = np.cos(wave * X), np.sin(wave * X)
    f = A * np.cosh(l1 * Y) + B * np.cosh(l2 * Y)
    f1 = A * l1 * np.sinh(l1 * Y) + B * l2 * np.sinh(l2 * Y)
    f2 = A * l1**2 * np.cosh(l1 * Y) + B * l2**2 * np.cosh(l2 * Y)
    add = lambda term: np.sum(g_n * term, axis=-1)
    return dict(
        qx=add(-f1 / wave * s), qy=g_mean + add(f * c),
        tx=add(A * np.sinh(wave * Y) * s),
        ty=-g_mean - add(A * np.cosh(wave * Y) * c),
        t=-g_mean * y - add(A * np.sinh(wave * Y) / wave * c),
        stretch=add(-f1 * c), shear=add(-f2 / wave * s - wave * f * s))


def flux(x, y):
    F = fields(x, y)
    return np.array([F["qx"], F["qy"]])


# each harmonic against direct integration of the original equations
A, B, _, _ = modes(ell)
for j, k in enumerate(wave):
    # state: U, U', V, Theta with q_x = U sin, q_y = V cos, kappa T = Theta cos
    M = np.array([[0, 1, 0, 0],
                  [k * k + 1 / ell**2, 0, 0, -k / ell**2],
                  [-k, 0, 0, 0],
                  [0, -ell**2 * k, -(1 + ell**2 * k * k), 0]])
    E = expm(M)
    start = np.linalg.solve(E[np.ix_([0, 2], [1, 2])], [0.0, 1.0])
    theta_wall = E[3, 1] * start[0] + E[3, 2] * start[1]
    assert abs(start[1] - (A[j] + B[j])) < 1e-6
    assert abs(theta_wall / (-A[j] * np.sinh(k) / k) - 1) < 1e-5

x_test = np.linspace(0, period, 37)
for wall in (-1.0, 1.0):
    F = fields(x_test, wall)
    assert np.max(abs(F["qy"] - np.cos(np.pi * x_test / period)**(2 * power))) < 1e-9
    assert np.max(abs(F["qx"])) < 1e-9

# ---------------- total entropy production ----------------
y_nodes, y_weights = np.polynomial.legendre.leggauss(64)
nx = 240
x_grid = np.arange(nx) * period / nx
F = fields(x_grid[:, None], y_nodes[None, :])
cell = period / nx * y_weights[None, :]
downhill = -(F["qx"] * F["tx"] + F["qy"] * F["ty"])
resistive = F["qx"]**2 + F["qy"]**2
viscous = ell**2 * (4 * F["stretch"]**2 + F["shear"]**2)
total_heat = np.sum(cell * downhill)
total_prod = np.sum(cell * (resistive + viscous))
top, bottom = fields(x_grid, 1.0), fields(x_grid, -1.0)
total_wall = period / nx * np.sum(bottom["t"] * bottom["qy"] - top["t"] * top["qy"])
assert abs(total_heat / total_prod - 1) < 1e-8
assert abs(total_wall / total_prod - 1) < 1e-8
assert total_prod > 0
uphill_area = np.sum(cell * (downhill < 0)) / (2 * period)
uphill_share = -np.sum(cell * np.minimum(downhill, 0)) / total_heat
viscous_share = np.sum(cell * viscous) / total_prod

# ---------------- local entropy budget at the strongest uphill point ----------
i, j = np.unravel_index(np.argmin(downhill), downhill.shape)
xu, yu = x_grid[i], y_nodes[j]
if xu > period / 2:
    xu = period - xu


def viscous_entropy_flux(x, y):
    Q = fields(x, y)
    return ell**2 * np.array([2 * Q["stretch"] * Q["qx"] + Q["shear"] * Q["qy"],
                              Q["shear"] * Q["qx"] - 2 * Q["stretch"] * Q["qy"]])


d = 1e-4
outflow = ((viscous_entropy_flux(xu + d, yu)[0] - viscous_entropy_flux(xu - d, yu)[0])
           + (viscous_entropy_flux(xu, yu + d)[1]
              - viscous_entropy_flux(xu, yu - d)[1])) / (2 * d)
heat_term, res_term, vis_term = downhill[i, j], resistive[i, j], viscous[i, j]
assert heat_term < 0
assert abs(heat_term + outflow - res_term - vis_term) < 1e-5 * (res_term + vis_term)

# ---------------- the vortex and one closed streamline ----------------
x_mid = period / 2
reverse = midplane_flux(x_mid, ell)
assert reverse < 0
centre = brentq(lambda x: midplane_flux(x, ell), 0, x_mid)
half_heat = g_mean * x_mid
stream_top = quad(lambda x: midplane_flux(x, ell), 0, centre)[0]
assert stream_top > half_heat
x_start = (centre + x_mid) / 2


def direction(_, r):
    q = flux(r[0], r[1])
    return q / np.hypot(*q)


def crossing(_, r):
    return r[1]


crossing.terminal = True
crossing.direction = 1
path = solve_ivp(direction, (0, 20), [x_start, 0.0], events=crossing,
                 rtol=1e-9, atol=1e-11, max_step=0.05, dense_output=True)
assert path.status == 1
arc = path.t_events[0][0]
x_end = path.y_events[0][0][0]
# the two midplane crossings must carry the same stream function
assert abs(quad(lambda x: midplane_flux(x, ell), x_end, x_start)[0]) < 1e-7
s_path = np.linspace(0, arc, 2001)
xp, yp = path.sol(s_path)
Fp = fields(xp, yp)
speed_path = np.hypot(Fp["qx"], Fp["qy"])
d = 2e-3
lap = (flux(xp + d, yp) + flux(xp - d, yp) + flux(xp, yp + d) + flux(xp, yp - d)
       - 4 * flux(xp, yp)) / d**2
drive = ell**2 * (lap[0] * Fp["qx"] + lap[1] * Fp["qy"]) / speed_path
circulation = simpson(speed_path, x=s_path)
assert abs(simpson(drive, x=s_path) / circulation - 1) < 5e-3
steps = np.diff(Fp["t"])
climb, fall = steps[steps > 0].sum(), -steps[steps < 0].sum()
assert climb > 0 and abs(climb - fall) < 1e-5 * climb + 1e-9
uphill_path = np.mean(Fp["qx"] * Fp["tx"] + Fp["qy"] * Fp["ty"] > 0)

# ------- threshold, and uphill flow without any vortex in this equation -------
ell_c = brentq(lambda v: midplane_flux(x_mid, v), 0.05, ell)
free_R_c = brentq(lambda r: free_N * r * r / (5 * (free_N + r)) - (ell_c * half)**2,
                  1.0, free_R)
kappa_c = heat_cap * speed * free_R_c / 3
weak = 0.25 * ell_c
Fw = fields(x_grid[:, None], y_nodes[None, :], weak)
assert Fw["qy"].min() > -1e-9          # no reversed flux, hence no closed loop
wall_weak = fields(x_grid, -1.0, weak)
wall_uphill = np.max(wall_weak["qy"] * wall_weak["ty"])
assert wall_uphill > 1e-7              # uphill at the wall in this equation, but ell is near the mean free path

# ---------------- sizes of neglected effects ----------------
with_slip = midplane_flux(x_mid, ell, slip=free_tot / half)
with_aniso = midplane_flux(x_mid, ell, r_x=1.2)
k3 = wave[2] / half
higher = (kinetic_resistance(k3) - 1) / (ell_nm * k3)**2 - 1
soft = 2 * branch_capacity(soft_gap) / heat_cap
T_unit = q_peak * half / kappa
T_contact = fields(0.0, -1.0)["t"] * T_unit
wavelength = 2 * np.pi * hbar * speed / (kB * T0)
width = 2 * period / np.pi * np.arccos(0.5**(1 / (2 * power))) * half
s_unit = q_peak**2 / (kappa * T0**2)
mid = fields(x_mid, 0.0)


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


show("temperature T0", T0, "K")
show("sound speed (rough)", speed, "nm/s")
show("normal mean free path (assumed)", free_N, "nm")
show("resistive mean free path (assumed)", free_R, "nm")
show("strip thickness 2h", 2 * half, "nm")
show("contact period L", period * half, "nm")
show("contact full width at half maximum", width, "nm")
show("peak wall flux", q_peak, "eV/(s nm^2)")
show("peak wall flux, SI", q_peak * eV * 1e18, "W/m^2")
show("heat capacity", heat_cap, "eV/(K nm^3)")
show("conductivity kappa", kappa, "eV/(s nm K)")
show("conductivity kappa, SI", kappa * eV * 1e9, "W/(m K)")
show("combined mean free path", free_tot, "nm")
show("viscous length ell", ell_nm, "nm")
show("ell/h", ell)
show("hot contact T - T0", T_contact * 1e3, "mK")
show("midplane flux at contact axis / peak", midplane_flux(0.0, ell))
show("midplane flux between contacts / peak", reverse)
show("same, absolute", reverse * q_peak, "eV/(s nm^2)")
show("-kappa dT/dy between contacts / peak flux", -mid["ty"])
show("vortex centre distance from contact axis", centre * half, "nm")
show("recirculating / through heat current", stream_top / half_heat - 1)
show("streamline outer midplane crossing", x_start * half, "nm")
show("streamline inner midplane crossing", x_end * half, "nm")
show("half-loop length", arc * half, "nm")
show("temperature climbed on half loop", climb * T_unit * 1e6, "microK")
show("temperature descended on half loop", fall * T_unit * 1e6, "microK")
show("uphill fraction of half-loop length", uphill_path)
show("viscous drive / circulation", simpson(drive, x=s_path) / circulation)
show("uphill fraction of strip area", uphill_area)
show("uphill negative part / total", uphill_share)
show("strongest uphill point x", xu * half, "nm")
show("strongest uphill point y", yu * half, "nm")
unit = "eV/(s K nm^3)"
show("there: -q.gradT/T0^2", heat_term * s_unit, unit)
show("there: viscous entropy outflow", outflow * s_unit, unit)
show("there: resistive production", res_term * s_unit, unit)
show("there: viscous production", vis_term * s_unit, unit)
unit = "eV/(s K nm)"
show("total production per period and depth", total_prod * s_unit * half**2, unit)
show("total from -q.gradT/T0^2", total_heat * s_unit * half**2, unit)
show("total from wall temperatures", total_wall * s_unit * half**2, unit)
show("total production, SI", total_prod * s_unit * half**2 * eV * 1e9, "W/(K m)")
show("viscous share of total production", viscous_share)
show("threshold ell for midplane reversal", ell_c * half, "nm")
show("threshold resistive mean free path", free_R_c, "nm")
show("threshold conductivity, SI", kappa_c * eV * 1e9, "W/(m K)")
show("no-vortex test: ell", weak * half, "nm")
show("no-vortex test: max wall q.grad(kappa T) h^0/peak^2", wall_uphill)
show("neglected: reversed flux/peak with slip length Lambda", with_slip)
show("neglected: reversed flux/peak, x resistance +20%", with_aniso)
show("neglected: viscosity change for a plane wave at third-harmonic k", higher)
show("neglected: soft-mode / acoustic heat capacity", soft)
show("neglected: heat capacity change at contact", 3 * T_contact / T0)
show("neglected: thermal wavelength / thickness", wavelength / (2 * half))
print("all assertions hold")
```

Printed output:

```
temperature T0: 4 K
sound speed (rough): 5e+12 nm/s
normal mean free path (assumed): 1000 nm
resistive mean free path (assumed): 2e+05 nm
strip thickness 2h: 16000 nm
contact period L: 48000 nm
contact full width at half maximum: 7308.9 nm
peak wall flux: 1e+05 eV/(s nm^2)
peak wall flux, SI: 16022 W/m^2
heat capacity: 3.9086e-07 eV/(K nm^3)
conductivity kappa: 1.3029e+11 eV/(s nm K)
conductivity kappa, SI: 20.874 W/(m K)
combined mean free path: 995.02 nm
viscous length ell: 6308.8 nm
ell/h: 0.7886
hot contact T - T0: 18.133 mK
midplane flux at contact axis / peak: 0.64515
midplane flux between contacts / peak: -0.005494
same, absolute: -549.4 eV/(s nm^2)
-kappa dT/dy between contacts / peak flux: -0.012248
vortex centre distance from contact axis: 14626 nm
recirculating / through heat current: 0.014195
streamline outer midplane crossing: 19313 nm
streamline inner midplane crossing: 12130 nm
half-loop length: 13842 nm
temperature climbed on half loop: 505.87 microK
temperature descended on half loop: 505.87 microK
uphill fraction of half-loop length: 0.33033
viscous drive / circulation: 1
uphill fraction of strip area: 0.28809
uphill negative part / total: 0.04711
strongest uphill point x: 4600 nm
strongest uphill point y: -7994.4 nm
there: -q.gradT/T0^2: -0.0048788 eV/(s K nm^3)
there: viscous entropy outflow: 0.0054135 eV/(s K nm^3)
there: resistive production: 0.00052672 eV/(s K nm^3)
there: viscous production: 8.0177e-06 eV/(s K nm^3)
total production per period and depth: 9.4924e+05 eV/(s K nm)
total from -q.gradT/T0^2: 9.4924e+05 eV/(s K nm)
total from wall temperatures: 9.4924e+05 eV/(s K nm)
total production, SI: 0.00015209 W/(K m)
viscous share of total production: 0.64053
threshold ell for midplane reversal: 3238.9 nm
threshold resistive mean free path: 53435 nm
threshold conductivity, SI: 5.5771 W/(m K)
no-vortex test: ell: 809.73 nm
no-vortex test: max wall q.grad(kappa T) h^0/peak^2: 0.0017226
neglected: reversed flux/peak with slip length Lambda: -0.0065193
neglected: reversed flux/peak, x resistance +20%: -0.0054283
neglected: viscosity change for a plane wave at third-harmonic k: -0.032616
neglected: soft-mode / acoustic heat capacity: 0.40135
neglected: heat capacity change at contact: 0.0136
neglected: thermal wavelength / thickness: 0.0037494
all assertions hold
```
